# Leakage current of a depleted silicon detector after irradiation: test program

```python
# Result under test: the bulk leakage current of a fully depleted irradiated
# silicon detector is I = alpha * fluence * area * thickness.
# alpha   : current-related damage constant (A/cm), an empirical input, valid
#           at 20 C after annealing for 80 min at 60 C
# fluence : 1 MeV neutron-equivalent particles per cm^2
# The tests check the physics behind the law: depletion, pair generation by
# defects, charge per pair, collection, temperature scaling, self-heating.
# Lengths are in cm, energies in eV, unless a name or comment says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = sc.e
k_ev = sc.k / sc.e
eps = 11.7 * sc.epsilon_0 / 100          # F/cm

# Inputs
alpha = 4.0e-17                          # A/cm
fluence = 1e14                           # 1/cm^2
area, thick = 1.0, 0.03                  # cm^2, cm
T0 = 293.15                              # K
E_act = 1.21                             # eV, standard scaling energy
n_eff = 2e12                             # 1/cm^3, rough, after irradiation
bias = 200.0                             # V
sigma = 1e-14                            # cm^2, round capture cross-section
mu_n, mu_p, v_sat = 1400.0, 480.0, 1e7   # cm^2/Vs, cm^2/Vs, cm/s (rough)
m_n, m_p = 1.09, 1.15                    # density-of-states masses / m_e
k_sink, k_air = 0.1, 0.002               # W/K, heat sink and still air (rough)
alpha_short = 6e-17                      # A/cm, rough, short anneal
I_before = 1e-8                          # A, rough, before irradiation

volume = area * thick
current = alpha * fluence * volume
pair_density_rate = alpha * fluence / q  # pairs per cm^3 and second

# --- Depletion voltage and edge fields against a Poisson solution
V_dep = q * n_eff * thick**2 / (2 * eps)


def edge_fields(voltage, cells=400):
    """Finite-difference potential; fields in first and last cell, V/cm."""
    h = thick / cells
    m = cells - 1
    matrix = (np.diag(-2 * np.ones(m)) + np.diag(np.ones(m - 1), 1)
              + np.diag(np.ones(m - 1), -1))
    rhs = np.full(m, q * n_eff / eps * h**2)
    rhs[-1] -= voltage
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, rhs), [voltage]))
    return (phi[1] - phi[0]) / h, (phi[-1] - phi[-2]) / h


E_low, E_high = (bias - V_dep) / thick, (bias + V_dep) / thick
low_at_dep, high_at_dep = edge_fields(V_dep)
assert abs(low_at_dep) < 0.005 * high_at_dep
low_num, high_num = edge_fields(bias)
assert abs(low_num - E_low) < 0.005 * E_high
assert abs(high_num - E_high) < 0.005 * E_high


def field(x):
    return E_low + (E_high - E_low) * x / thick


def drift(mobility, f):
    return mobility * f / (1 + mobility * f / v_sat)


# --- Pair rate of one defect against random alternating emissions
rng = np.random.default_rng(7)
en_test, ep_test, cycles = 200.0, 1100.0, 200000
elapsed = (rng.exponential(1 / en_test, cycles).sum()
           + rng.exponential(1 / ep_test, cycles).sum())
rate_mc = cycles / elapsed
rate_formula = en_test * ep_test / (en_test + ep_test)
assert abs(rate_mc / rate_formula - 1) < 0.01   # sampling error about 0.2 %


# --- Charge delivered by one pair, from time-stepped carrier paths
def induced_charge(start, dt=5e-12):
    """Sum of v*dt/thick for both carriers, in units of q."""
    total = 0.0
    x = start
    while x < thick:
        step = drift(mu_n, field(x)) * dt
        total += step / thick
        x += step
    x = start
    while x > 0:
        step = drift(mu_p, field(x)) * dt
        total += step / thick
        x -= step
    return total


charges = [induced_charge(s * thick) for s in (0.1, 0.5, 0.9)]
assert max(abs(c - 1) for c in charges) < 0.005  # last steps overshoot


# --- Intrinsic density against Fermi-Dirac quadrature with neutrality
def gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


def band_density(mass, T):
    return 2e-6 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5


def n_intrinsic(T):
    return (np.sqrt(band_density(m_n, T) * band_density(m_p, T))
            * np.exp(-gap(T) / (2 * k_ev * T)))


def carriers(mass, distance, T):
    """Carriers per cm^3, Fermi level at a distance (eV) from the band edge."""
    pref = (2 * mass * sc.m_e * sc.k * T / sc.hbar**2)**1.5 / (2 * np.pi**2)
    delta = distance / (k_ev * T)
    # s^2 is the kinetic energy over kT
    integral = quad(lambda s: 2 * s**2 / (np.exp(s**2) + np.exp(-delta)),
                    0, 8)[0] * np.exp(-delta)
    return 1e-6 * pref * integral


fermi = brentq(lambda e: np.log(carriers(m_n, gap(T0) - e, T0)
                                / carriers(m_p, e, T0)), 0.3, 0.8)
n_i = n_intrinsic(T0)
assert abs(carriers(m_p, fermi, T0) / n_i - 1) < 1e-4


# --- Microscopic scale: mid-gap level
def v_thermal(T):
    return 100 * np.sqrt(3 * sc.k * T / sc.m_e)


capture = sigma * v_thermal(T0)
emission = capture * n_i
pairs_per_centre = emission / 2
intro_rate = (alpha / q) / pairs_per_centre
n_trap = intro_rate * fluence


# --- Temperature scaling against the microscopic generation rate
def scale(T, energy=E_act):
    return (T / T0)**2 * np.exp(-energy / (2 * k_ev) * (1 / T - 1 / T0))


def micro(T):
    return v_thermal(T) * n_intrinsic(T)


dT = 0.1
slope_micro = (np.log(micro(T0 + dT)) - np.log(micro(T0 - dT))) / (2 * dT)
E_micro = 2 * k_ev * T0**2 * (slope_micro - 2 / T0)
gap_slope = (gap(T0 + dT) - gap(T0 - dT)) / (2 * dT)
E_extrap = gap(T0) - T0 * gap_slope
assert abs(E_micro - E_extrap) < 1e-3
assert abs(E_micro - E_act) < 0.02
T_warm, T_cold = 298.15, 253.15
micro_cold = micro(T_cold) / micro(T0)
assert abs(micro(T_warm) / micro(T0) / scale(T_warm) - 1) < 0.02
assert abs(micro_cold / scale(T_cold) - 1) < 0.06  # mostly from 1.21 against 1.200 eV
sens = 2 / T0 + E_act / (2 * k_ev * T0**2)
assert abs((scale(T0 + dT) - scale(T0 - dT)) / (2 * dT) / sens - 1) < 1e-3


# --- Collected current when free carriers may be captured again
def collected(cells):
    h = thick / cells
    x = (np.arange(cells) + 0.5) * h
    vn, vp = drift(mu_n, field(x)), drift(mu_p, field(x))
    net = np.full(cells, pair_density_rate)
    for _ in range(60):
        flux_n = np.cumsum(net) * h - 0.5 * net * h
        n = flux_n / vn
        p = (net.sum() * h - flux_n) / vp
        filled = ((capture * n + emission)
                  / (2 * emission + capture * (n + p)))
        net = n_trap * (emission * filled - capture * n * (1 - filled))
    return q * area * net.sum() * h, np.mean(n + p), np.max(n + p)


I_coarse = collected(300)[0]
I_drift, mean_free, max_free = collected(1200)
loss = 1 - I_drift / current
mesh_shift = abs(I_drift - I_coarse) / current
assert mesh_shift < 1e-3
assert 0 < loss < 0.06
assert abs(mean_free / (2 * n_i) / loss - 1) < 0.1  # first order in density


# --- Field-assisted emission from a Coulomb centre
def lowering(f):
    return np.sqrt(q * f / (np.pi * eps))


def barrier_top(r_nm):
    r = r_nm * 1e-7
    return -q / (4 * np.pi * eps * r) - E_high * r


top = minimize_scalar(lambda r: -barrier_top(r), bounds=(0.5, 100),
                      method="bounded")
assert abs(top.fun / lowering(E_high) - 1) < 1e-4
depth = (np.arange(300) + 0.5) / 300 * thick
cosine = (np.arange(400) + 0.5) / 400
boost = 0.5 + 0.5 * np.exp(
    lowering(field(depth)[:, None] * cosine[None, :]) / (k_ev * T0)
).mean(axis=1)
pf_gain = np.mean(2 * boost / (1 + boost)) - 1   # only one step is assisted
assert 0 < pf_gain < 0.3

# --- Impact ionisation (electron coefficient at the peak field), edge volume
ionisation = 7.03e5 * np.exp(-1.231e6 / E_high) * thick
assert ionisation < 1e-6
side = np.sqrt(area)
edge_gain = (side + 2 * thick)**2 / area - 1

# --- Self-heating and the runaway limit
power = bias * current
rise = brentq(lambda d: k_sink * d - power * scale(T0 + d), 0, 5)
limit = minimize_scalar(lambda d: power * scale(T0 + d) / d,
                        bounds=(1, 40), method="bounded")
k_crit = limit.fun
k_crit_simple = np.e * sens * power
assert abs(k_crit / k_crit_simple - 1) < 0.08    # I(T) not a pure exponential
assert k_air < k_crit < k_sink

print(f"damage constant at 20 C: {alpha:.1e} A/cm")
print(f"fluence: {fluence:.1e} 1/cm^2")
print(f"area: {area:.1f} cm^2, thickness: {thick * 1e4:.0f} um")
print(f"depleted volume: {volume:.3f} cm^3")
print(f"current per volume: {alpha * fluence * 1e3:.2f} mA/cm^3")
print(f"LEAKAGE CURRENT at 20 C: {current:.2e} A = {current * 1e6:.0f} uA")
print(f"space charge density (rough): {n_eff:.1e} 1/cm^3")
print(f"depletion voltage: {V_dep:.0f} V, bias: {bias:.0f} V")
print(f"edge fields: {E_low * 1e-6:.4f} and {E_high * 1e-6:.4f} MV/cm")
print(f"test emission rates: {en_test:.0f} and {ep_test:.0f} 1/s")
print(f"pair rate, random cycles: {rate_mc:.1f} 1/s")
print(f"pair rate, formula: {rate_formula:.1f} 1/s")
print("charge per pair, starts at 0.1, 0.5, 0.9 of thickness: "
      + ", ".join(f"{c:.3f}" for c in charges) + " q")
print(f"alpha/q: {alpha / q:.0f} pairs/s per cm of path")
print(f"pair generation rate: {pair_density_rate:.2e} 1/(cm^3 s)")
print(f"intrinsic density at 20 C (calculated with constant masses): {n_i:.2e} 1/cm^3")
print(f"cross-section (round): {sigma:.0e} cm^2")
print(f"thermal speed: {v_thermal(T0):.2e} cm/s")
print(f"mid-gap emission rate: {emission:.0f} 1/s")
print(f"pair rate per centre: {pairs_per_centre:.0f} 1/s")
print(f"centres needed per cm of path: {intro_rate:.2f} 1/cm")
print(f"density of such centres: {n_trap:.2e} 1/cm^3")
print(f"half-filled charge / space charge: {n_trap / 2 / n_eff:.0f}")
print(f"gap at 20 C: {gap(T0):.3f} eV")
print(f"gap extrapolated linearly to 0 K: {E_extrap:.3f} eV")
print(f"energy from microscopic rate: {E_micro:.3f} eV")
print(f"standard scaling energy: {E_act:.2f} eV")
print(f"relative change of current per K: {sens * 100:.1f} %")
print(f"factor 20 C to 25 C: {scale(T_warm):.3f}")
print(f"current at 25 C: {current * scale(T_warm) * 1e6:.0f} uA")
print(f"factor 20 C to -20 C: {scale(T_cold):.4f}")
print(f"same factor, microscopic rate: {micro_cold:.4f}")
print(f"current at -20 C: {current * scale(T_cold) * 1e6:.2f} uA")
print(f"free carriers, mean: {mean_free:.1e}, max: {max_free:.1e} 1/cm^3")
print(f"current lost to recapture (mid-gap model, drift only, rough inputs): {loss * 100:.2f} %")
print(f"mesh shift of that loss, 300 to 1200 cells: {mesh_shift * 100:.5f} %")
print(f"barrier lowering at peak field: {lowering(E_high) * 1e3:.1f} meV")
print(f"thermal energy kT: {k_ev * T0 * 1e3:.1f} meV")
print(f"gain by field-assisted emission: {pf_gain * 100:.0f} %")
print(f"ionisations per electron transit (negligible; fit used far below its range, so no real estimate): {ionisation:.0e}")
print(f"gain if depletion spreads 300 um sideways at every depth: {edge_gain * 100:.0f} %")
print(f"current before irradiation (rough): {I_before * 1e9:.0f} nA")
print(f"its share of the final current: {I_before / current * 100:.3f} %")
print(f"short-anneal damage constant (rough): {alpha_short:.0e} A/cm")
print(f"current with it: {alpha_short * fluence * volume * 1e6:.0f} uA")
print(f"power at bias, 20 C: {power * 1e3:.1f} mW")
print(f"heat-sink conductance: {k_sink * 1e3:.0f} mW/K")
print(f"temperature rise on heat sink: {rise:.2f} K")
print(f"current gain by that rise: {(scale(T0 + rise) - 1) * 100:.1f} %")
print(f"least conductance for a steady state: {k_crit * 1e3:.2f} mW/K")
print(f"same, exponential estimate: {k_crit_simple * 1e3:.2f} mW/K")
print(f"temperature rise at that limit: {limit.x:.1f} K")
print(f"still-air conductance (rough): {k_air * 1e3:.0f} mW/K")
print("every check passed")
```

Output:

```
damage constant at 20 C: 4.0e-17 A/cm
fluence: 1.0e+14 1/cm^2
area: 1.0 cm^2, thickness: 300 um
depleted volume: 0.030 cm^3
current per volume: 4.00 mA/cm^3
LEAKAGE CURRENT at 20 C: 1.20e-04 A = 120 uA
space charge density (rough): 2.0e+12 1/cm^3
depletion voltage: 139 V, bias: 200 V
edge fields: 0.0020 and 0.0113 MV/cm
test emission rates: 200 and 1100 1/s
pair rate, random cycles: 169.3 1/s
pair rate, formula: 169.2 1/s
charge per pair, starts at 0.1, 0.5, 0.9 of thickness: 1.001, 1.001, 1.001 q
alpha/q: 250 pairs/s per cm of path
pair generation rate: 2.50e+16 1/(cm^3 s)
intrinsic density at 20 C (calculated with constant masses): 5.98e+09 1/cm^3
cross-section (round): 1e-14 cm^2
thermal speed: 1.15e+07 cm/s
mid-gap emission rate: 691 1/s
pair rate per centre: 345 1/s
centres needed per cm of path: 0.72 1/cm
density of such centres: 7.23e+13 1/cm^3
half-filled charge / space charge: 18
gap at 20 C: 1.126 eV
gap extrapolated linearly to 0 K: 1.200 eV
energy from microscopic rate: 1.200 eV
standard scaling energy: 1.21 eV
relative change of current per K: 8.9 %
factor 20 C to 25 C: 1.546
current at 25 C: 185 uA
factor 20 C to -20 C: 0.0169
same factor, microscopic rate: 0.0176
current at -20 C: 2.03 uA
free carriers, mean: 2.9e+08, max: 8.2e+08 1/cm^3
current lost to recapture (mid-gap model, drift only, rough inputs): 2.36 %
mesh shift of that loss, 300 to 1200 cells: 0.00001 %
barrier lowering at peak field: 23.6 meV
thermal energy kT: 25.3 meV
gain by field-assisted emission: 13 %
ionisations per electron transit (negligible; fit used far below its range, so no real estimate): 1e-43
gain if depletion spreads 300 um sideways at every depth: 12 %
current before irradiation (rough): 10 nA
its share of the final current: 0.008 %
short-anneal damage constant (rough): 6e-17 A/cm
current with it: 180 uA
power at bias, 20 C: 24.0 mW
heat-sink conductance: 100 mW/K
temperature rise on heat sink: 0.25 K
current gain by that rise: 2.2 %
least conductance for a steady state: 5.56 mW/K
same, exponential estimate: 5.77 mW/K
temperature rise at that limit: 12.2 K
still-air conductance (rough): 2 mW/K
every check passed
```
